\section*{The hydrogen Bethe logarithm from five sum rules and a pole}

\section{Result}

Let $S(k)=\sum f\,E^k$ be the sum over all dipole excitations of the hydrogen ground state, continuum included, where $E$ is the excitation energy in rydberg and $f$ the oscillator strength. The Bethe logarithm is $\ln k_0=S'(2)/S(2)$, with $k_0$ in rydberg. The five values $S(-2),\dots,S(2)=\tfrac98,1,1,\tfrac43,\tfrac{16}{3}$ and the pole of $S$ at $k=5/2$ give
\begin{equation}
\ln k_0\approx\frac{\frac{49}{12}S(2)-12S(1)+15S(0)-\frac{28}{3}S(-1)+\frac94S(-2)}{S(2)}=\frac{4025}{1536}\approx2.62 .
\label{main}
\end{equation}
These data alone do not bound the error. Two facts about the continuum are added: $E^{7/2}df/dE$ rises steadily from threshold, and its high-energy limit is $64/(3\pi)$. With a small allowance for the bound states they lead to
\begin{equation}
2.614<\ln k_0<3.519,\qquad\text{or}\qquad \ln k_0=3.07\pm0.46 .
\label{bracket}
\end{equation}
A direct spectral calculation gives $2.98413$. The model throughout is nonrelativistic hydrogen with a fixed point nucleus and dipole coupling, in which the Bethe logarithm is defined.

\section{Two sum rules by hand}

Suppose that $S(1)=4/3$ and $S(2)=16/3$ are known, and that $S$ diverges like $1/(5/2-k)$. The slope of $S$ at $k=2$ is wanted, only half a unit from the pole, where a polynomial is a poor model of $S$. The product
\begin{equation}
g(k)=\left(\tfrac52-k\right)S(k)
\end{equation}
is finite at the pole. Its logarithmic derivative is $g'/g=S'/S-1/(5/2-k)$, so at $k=2$
\begin{equation}
\ln k_0=2+\frac{g'(2)}{g(2)} .
\label{lng}
\end{equation}
The data are $g(2)=\frac12\cdot\frac{16}{3}=\frac83$ and $g(1)=\frac32\cdot\frac43=2$. A straight line has slope $\frac83-2=\frac23$, hence
\begin{equation}
\ln k_0\approx2+\frac{2/3}{8/3}=2.25 .
\end{equation}
The 2 is the answer for a strength that follows $E^{-7/2}$ from $E=1$ upward, for which $g$ is constant. The remaining $1/4$ is a first correction for the true spectrum.

\section{Where the data come from}

In atomic units let $\omega=E/2$ be the excitation energy in hartree. Since $\mathbf p=i[H,\mathbf r]$, the matrix elements obey $\langle n|\mathbf p|0\rangle=i\omega\langle n|\mathbf r|0\rangle$, and
\begin{equation}
f=\tfrac23\,\omega|\langle n|\mathbf r|0\rangle|^2=\tfrac23\,\frac{|\langle n|\mathbf p|0\rangle|^2}{\omega},\qquad
fE^2=\tfrac83\,\omega|\langle n|\mathbf p|0\rangle|^2 .
\end{equation}
The Bethe logarithm is the average of $\ln E$ with weight $\omega|\langle n|\mathbf p|0\rangle|^2$. As $dE^k/dk=E^k\ln E$, this average is $S'(2)/S(2)$.

Closure and the double commutators $[x,[H,x]]=1$ and $\sum_i[p_i,[H,p_i]]=\nabla^2V=4\pi\delta(\mathbf r)$ give four sums:
\begin{align}
S(-1)&=\tfrac13\langle r^2\rangle=1, &
S(0)&=\tfrac23\cdot3\cdot\tfrac12=1,\\
S(1)&=\tfrac43\langle p^2\rangle=\tfrac43, &
S(2)&=\tfrac83\cdot\tfrac12\cdot4\pi|\psi_0(0)|^2=\tfrac{16}{3},
\end{align}
with $\langle r^2\rangle=3$, $\langle p^2\rangle=1$ and $|\psi_0(0)|^2=1/\pi$.

For $S(-2)=\frac12\sum|\langle n|z|0\rangle|^2/\omega$ one solves $(H-E_0)h\psi_0=z\psi_0$. With $\nabla\psi_0=-\hat{\mathbf r}\psi_0$ the left side is $(-\frac12\nabla^2h+\partial_rh)\psi_0$. The trial form $h=z(a+br)$ has $\nabla^2h=4bz/r$ and $\partial_rh=\cos\theta\,(a+2br)$. Matching to $z=r\cos\theta$ requires $b=\frac12$ and $a=2b=1$. Then, with $\langle r^3\rangle=15/2$,
\begin{equation}
S(-2)=\tfrac12\langle zh\rangle=\tfrac16\left(\langle r^2\rangle+\tfrac12\langle r^3\rangle\right)=\tfrac98 .
\end{equation}

\section{The tail and its pole}

Above the ionization threshold $E=1+\kappa^2$, where $\kappa$ is the photoelectron momentum. The $p$-wave Coulomb function, normalized per hartree, is
\begin{equation}
u=N r^2e^{-i\kappa r}M\!\left(2+\tfrac i\kappa;4;2i\kappa r\right),\qquad
N^2=\frac49\,\frac{1+\kappa^2}{1-e^{-2\pi/\kappa}},
\end{equation}
with $M$ the confluent hypergeometric function. The gradient of $\psi_0$ has radial part $2re^{-r}$ up to sign, so the momentum matrix element is $D=\int_0^\infty 2re^{-r}u\,dr$. Integrating the series of $M$ term by term, with $s=1+i\kappa$, cancels the lower parameter 4 and leaves a binomial series, continued analytically where it does not converge:
\begin{equation}
\int_0^\infty r^3e^{-sr}M(a;4;2i\kappa r)\,dr=\frac{6}{s^4}\left(1-\frac{2i\kappa}{s}\right)^{-a}
=\frac6{s^4}\left(\frac{1-i\kappa}{1+i\kappa}\right)^{-a}.
\end{equation}
The last bracket is $e^{-2i\arctan\kappa}$. For $a=2+i/\kappa$ its power has modulus $e^{-2\arctan\kappa/\kappa}$. Therefore
\begin{equation}
D^2=4N^2\frac{36}{(1+\kappa^2)^4}e^{-4\arctan\kappa/\kappa}
=\frac{64}{(1+\kappa^2)^3}\,\frac{e^{-4\arctan\kappa/\kappa}}{1-e^{-2\pi/\kappa}} .
\end{equation}
Per hartree the strength is $\frac23D^2/\omega=\frac43D^2/E$; per rydberg it is half of that:
\begin{equation}
\frac{df}{dE}=\frac{128}{3E^4}\,\frac{e^{-4\arctan\kappa/\kappa}}{1-e^{-2\pi/\kappa}} .
\label{dens}
\end{equation}
This was tested against direct integrals with Coulomb functions at three momenta.

For large $\kappa$ the exponential is $1-2\pi/\kappa+\dots$, and $1/(1-e^{-2\pi/\kappa})=\frac{\kappa}{2\pi}(1+\pi/\kappa+\dots)$. The quantity $\varphi(E)=E^{7/2}df/dE$ thus behaves as
\begin{equation}
\varphi=R\left(1-\frac{\pi}{\sqrt E}+\dots\right),\qquad R=\frac{64}{3\pi}\approx6.791 .
\label{tail}
\end{equation}
Since $\int_1^\infty E^{k-7/2}dE=1/(5/2-k)$, the first term makes the pole at $5/2$, with $g(5/2)=R$. The second makes another pole, at $k=3$.

\section{All five sum rules}

Write $\nabla g(2)=g(2)-g(1)$ and repeat the operation for higher differences. Newton's polynomial through $k=2,1,\dots,2-N$ is
\begin{equation}
P_N(2+s)=g(2)+\sum_{m=1}^N\frac{s(s+1)\cdots(s+m-1)}{m!}\nabla^mg(2).
\end{equation}
At $s=0$ only the derivative of the factor $s$ survives, giving $(m-1)!/m!=1/m$, so that
\begin{equation}
P_N'(2)=\sum_{m=1}^N\frac{\nabla^mg(2)}{m}.
\label{newton}
\end{equation}
The values $g=\frac83,2,\frac52,\frac72,\frac{81}{16}$, taken from $k=2$ downward, have the differences
\begin{equation}
\nabla g=\tfrac23,\qquad\nabla^2g=\tfrac76,\qquad\nabla^3g=\tfrac23,\qquad\nabla^4g=\tfrac{35}{48}.
\end{equation}
Hence
\begin{equation}
P_4'(2)=\frac23+\frac7{12}+\frac29+\frac{35}{192}=\frac{953}{576},\qquad
\ln k_0\approx2+\frac38\cdot\frac{953}{576}=\frac{4025}{1536}.
\end{equation}
For the linear form in (\ref{main}), expand the differences:
\begin{equation}
P_4'(2)=\tfrac{25}{12}g(2)-4g(1)+3g(0)-\tfrac43g(-1)+\tfrac14g(-2).
\end{equation}
Insert $g(k)=(5/2-k)S(k)$ and use $S'(2)=2g'(2)+2S(2)$; the coefficient of $S(2)$, for example, is $\frac{25}{12}+2=\frac{49}{12}$.

With two, three, four and five sum rules the estimates are 2.250, 2.469, 2.552 and 2.620. The last change is 0.068, while the true error is 0.364, more than five times larger. The last change is therefore not a safe error estimate.

\section{An error with a sign}

\subsection{Remainder}

Let $P$ interpolate $g$ at $n$ distinct nodes $x_i$, one of them 2. Choose $c$ so that $F=g-P-c\prod_i(x-x_i)$ has $F'(2)=0$. $F$ vanishes at all $n$ nodes, so $F'$ vanishes at $n-1$ points strictly between them, and also at 2. Rolle's theorem, applied $n-1$ more times, gives a point $\xi$ with $F^{(n)}(\xi)=0$, that is $c=g^{(n)}(\xi)/n!$. Consequently
\begin{equation}
g'(2)-P'(2)=\frac{g^{(n)}(\xi)}{n!}\prod_{x_i\ne2}(2-x_i).
\end{equation}
For the five integer nodes the right side is $\frac{24}{120}g^{(5)}(\xi)=\frac15g^{(5)}(\xi)$. Adding the node $5/2$, where $g=R$, brings a factor $-\frac12$ and gives $-\frac{12}{720}g^{(6)}(\xi)=-\frac1{60}g^{(6)}(\xi)$. If both derivatives are positive, the first estimate is too low and the second too high. Interpolation is linear in the data, so the continuum part $g_c$ and the bound part $g_b$ of $g$ can be examined separately.

\subsection{Continuum}

Integration by parts gives
\begin{equation}
g_c(k)=\left(\tfrac52-k\right)\int_1^\infty E^{k-7/2}\varphi\,dE=\varphi(1)+\int_1^\infty E^{k-5/2}\varphi'(E)\,dE .
\label{parts}
\end{equation}
By (\ref{tail}) $\varphi'$ falls as $E^{-3/2}$, so the last form holds up to $k<3$. Each $k$-derivative brings a factor $\ln E\ge0$. All derivatives of $g_c$ are thus positive if $\varphi$ rises. From (\ref{dens}),
\begin{equation}
\kappa^2\frac{d\ln\varphi}{d\kappa}=4\arctan\kappa-\frac{4\kappa+\kappa^3}{1+\kappa^2}+\frac{2\pi}{e^{2\pi/\kappa}-1}.
\end{equation}
For $\kappa<2$ drop the last, positive term. The rest vanishes at $\kappa=0$ and has the derivative $\kappa^2(5-\kappa^2)/(1+\kappa^2)^2>0$, so it is positive. For $\kappa\ge2$ use $1/(e^y-1)=\frac12\coth\frac y2-\frac12\ge\frac1y-\frac12$ with $y=2\pi/\kappa$. The last term is then at least $\kappa-\pi$, and the sum is at least
\begin{equation}
4\arctan\kappa-\pi-\frac{3\kappa}{1+\kappa^2}.
\end{equation}
This has the derivative $(1+7\kappa^2)/(1+\kappa^2)^2>0$. At $\kappa=2$ it equals $4\arctan\frac13-\frac65>4(\frac13-\frac1{81})-\frac65=\frac{104}{81}-\frac65>0$. Hence $\varphi$ rises everywhere above threshold.

\subsection{Bound states}

Bound excitations have $\frac34\le E<1$, so $\ell=\ln E$ is negative, and
\begin{equation}
g_b^{(n)}(k)=\sum_{\rm bound}fE^k\left[\left(\tfrac52-k\right)\ell^n-n\ell^{n-1}\right].
\end{equation}
For $n=6$ and $k\le5/2$ no term is negative, so the upper bound stands as it is. For $n=5$ the terms are negative, and the lower bound needs an allowance. On $-2\le k\le2$ one has $E^k\le(4/3)^2$, $\frac52-k\le\frac92$ and $|\ell|\le a=\ln\frac43$. The total bound strength is at most $S(0)=1$. The allowance in $\ln k_0$ is therefore
\begin{equation}
\frac{1}{5g(2)}\cdot\frac{16}{9}\,a^4\left(\frac{9a}{2}+5\right)\approx0.00575<0.0058 .
\end{equation}

\subsection{The numbers}

The lower bound is $2.6204-0.0058$, or 2.614 rounded down. For the upper bound, the quartic $P_4$ is corrected by a multiple of $\prod_{j=0}^4(k-2+j)$ so that it passes through $R$ at $5/2$. That product equals $\frac{945}{32}$ at $5/2$ and has slope 24 at 2, so division by $g(2)=\frac83$ gives
\begin{equation}
\ln k_0<\frac{4025}{1536}+\frac{32}{105}\left[R-P_4\left(\tfrac52\right)\right]
=2.6204+\frac{32}{105}(6.7906-3.8452)=3.5181 .
\end{equation}
In $k_0$ itself the bounds are about 13.7 and 33.7 rydberg, against the reference 19.77 rydberg. Extrapolated to $k=5/2$, the quartic reaches little more than half of the true tail constant.

The midpoint 3.066 lies only 0.08 above the reference because the errors of the two bounds, $+0.37$ and $-0.53$, partly cancel. The guaranteed error remains the half-width. The calculated bound-state contribution to the five-sum error is $-0.0011$, well inside the allowance; nearly all of the error comes from the continuum.

\section{Why more sum rules help slowly}

Applying differences to (\ref{parts}) gives
\begin{equation}
\nabla^mg_c(2)=\int_1^\infty E^{-1/2}\left(1-\frac1E\right)^m\varphi'(E)\,dE .
\end{equation}
For large $m$ the integral comes from $E$ of order $m$, where $\varphi'\approx\frac{\pi R}{2}E^{-3/2}$. With $x=1/E$ it becomes $\frac{\pi R}{2}\int_0^1(1-x)^mdx=\frac{32}{3(m+1)}$. The bound part falls geometrically, because $|1-1/E|\le\frac13$ there. The terms omitted from (\ref{newton}) then leave, for large $N$, the error
\begin{equation}
\frac{1}{g(2)}\sum_{m>N}\frac{32}{3m(m+1)}=\frac{4}{N+1}
\end{equation}
in $\ln k_0$. This is the effect of the pole at $k=3$. At $N=4$ it would give 0.8 instead of the actual 0.36, so it describes the eventual rate and not yet the size. With ten sums, $S(2)$ to $S(-7)$, the estimate is 2.767 and its error 0.217. Doubling the number of sums has not even halved the error. Negative moments weight low energies, whereas the missing information is at high energies.

\section{A logarithmic variant}

Since $g'/g=(\ln g)'$, one may interpolate $\ln g$ instead, which keeps the model of $g$ positive. The five sums then give 2.755, and adding $\ln R$ at $5/2$ gives 3.071. The midpoint and half-spread are $2.91\pm0.16$, and the reference lies inside. That is an observation for this case: the signs of the fifth and sixth derivatives of $\ln g$ have not been established, so the narrower interval is not a bound.

\section{The method in general}

For a ground state with known $S(2),S(1),\dots,S(2-N)$ and a simple first pole at $k=2+d$:
\begin{enumerate}
\item Form $g(k)=(2+d-k)S(k)$ at the nodes and take its backward differences.
\item The estimate without tail strength is
\begin{equation}
L_N=\frac1d+\frac1{g(2)}\sum_{m=1}^N\frac{\nabla^mg(2)}{m}.
\end{equation}
\item If the tail constant $R=g(2+d)$ is known, the second estimate is
\begin{equation}
U_N=L_N+\frac{N!}{g(2)}\,\frac{R-P_N(2+d)}{d(d+1)\cdots(d+N)} .
\end{equation}
\item If $E^{3+d}df/dE$ rises steadily to $R$ from a threshold at $E\ge1$, the continuum error of $L_N$ is positive and that of $U_N$ negative. The contribution of all bound levels must be bounded separately, for both estimates. The signs found above for hydrogen hold only for levels below $E=1$ and even $N$. For such levels $g_b^{(n)}$ has the sign $(-1)^n$, so for odd $N$ it is $U_N$, not $L_N$, that needs the allowance; a level between $E=1$ and the threshold can shift either estimate in the unsafe direction.
\end{enumerate}

For a one-electron ion of charge $Z$ all energies scale as $Z^2$, so $\ln k_0$ grows by $2\ln Z$ and no new interpolation is needed. With energies in hartree instead of rydberg, $\ln k_0$ is smaller by $\ln2$. These shifts hold for the exact value. The estimates $L_N$ and $U_N$ depend on the energy unit, because a change of unit multiplies $g(k)$ by an exponential in $k$. Interpolating in hartree, where the threshold lies below $E=1$, and adding $\ln2$ gives $L_4=3.62$ and $U_4=3.33$, both above the true value. The interpolation should therefore be done in the unit used above and the result shifted afterwards.

The five-sum method cannot be carried over unchanged to excited states. From $2s$ the degenerate $2p$ level has $\omega=0$. Its contribution to $S(k)$ is proportional to $\omega^{k+1}$: zero for $k>-1$, finite at $k=-1$ and divergent at $k=-2$. $S$ therefore jumps at $k=-1$, and neither $S(-1)$ nor $S(-2)$ can be used as it stands. From $3s$ the transition down to $2p$ has negative $E$ and negative $f$, so its term $fE^k$ alternates in sign from one integer $k$ to the next and is not real in between. For $p$ states the density at the nucleus vanishes, so $S(2)=0$ and the ratio $S'(2)/S(2)$ is undefined. If $E^{3+d}df/dE$ does not rise steadily from threshold, $L_N$ and $U_N$ remain estimates but lose their guaranteed signs.

The reference value was obtained in two ways: from the bound and continuum strengths, 2.98413, and from diagonalizing the $p$-wave Hamiltonian in a finite basis, 2.98410. The values entering the bounds are listed in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
Energies in Ry; S(k) in Ry^k; ln k0 dimensionless, k0 in Ry
k =  2: S = 16/3 = 5.333333, g = 2.666667
k =  1: S = 4/3 = 1.333333, g = 2.000000
k =  0: S = 1 = 1.000000, g = 2.500000
k = -1: S = 1 = 1.000000, g = 3.500000
k = -2: S = 9/8 = 1.125000, g = 5.062500
coefficients of S(2)..S(-2): 49/12, -12, 15, -28/3, 9/4
ln k0 from 2 sum rules and the pole: 2.25000
ln k0 from 3 sum rules and the pole: 2.46875
ln k0 from 4 sum rules and the pole: 2.55208
ln k0 from 5 sum rules and the pole: 2.62044
five-sum estimate as a fraction: 4025/1536
last change on adding a sum rule: 0.06836
tail constant R (Ry^(5/2)): 6.79061
quartic value at k = 5/2 (Ry^(5/2)): 3.84521
next tail coefficient relative to R (Ry^(1/2)): -3.1409
bound-state allowance in ln k0: 0.00575
lower bound on ln k0: 2.61469
upper bound on ln k0: 3.51809
midpoint and half-width: 3.0664 +- 0.4517
five-sum error from continuum: 0.36480
five-sum error from bound states: -0.001118
six-datum error from continuum: -0.53393
six-datum error from bound states: -0.0000284
log variant, five sums: 2.75479
log variant, five sums and R: 3.07050
log midpoint and half-spread: 2.9126 +- 0.1579
reference ln k0, spectral sum: 2.98412856
reference ln k0, basis diagonalization: 2.984103
true error of five-sum estimate: 0.36369
true error of midpoint: -0.08226
true error of log midpoint: 0.07148
ln k0 from ten sums and the pole: 2.76681
true error with ten sums: 0.21732
reference k0 (Ry): 19.7693
k0 range from the bounds (Ry): 13.66 to 33.72
\end{verbatim}
